# Compensating acceptors and the field-emission exponential of a contact: a program that tests the result

```python
"""
Result under test: compensation of donors N_D by acceptors N_A changes the
field-emission factor exp(phi_B/E00) by exp[5*(sqrt(N_D/(N_D-N_A))-1)]
when phi_B/E00 = 5 before compensation and phi_B is unchanged.
phi_B : barrier top above the Fermi level (eV)
E00   : (q*hbar/2)*sqrt(N/(m*eps)), N the net ionised doping
zeta  : Fermi level above the bulk conduction-band edge (eV)
Lengths are in nm, densities inside the program in nm^-3 unless named _cm3.
Silicon-like parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

donors_cm3, acceptors_cm3 = 2.0e20, 5.0e19
start_exponent = 5.0
eps_rel, mass = 11.7, 0.30
mass_t, mass_l, valleys = 0.19, 0.92, 6
metal_depth = 5.0             # Fermi energy of the model metal, eV

donors, acceptors = donors_cm3 * 1e-21, acceptors_cm3 * 1e-21
net0, net1 = donors, donors - acceptors
HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # hbar^2/m_e in eV nm^2
QEPS = sc.e / (sc.epsilon_0 * eps_rel) * 1e9    # q/eps in V nm
KB = sc.k / sc.e                                # eV/K


def e00(net, m=mass):
    """Characteristic tunnelling energy in eV, evaluated in SI units."""
    return 0.5 * sc.hbar * np.sqrt(
        net * 1e27 / (m * sc.m_e * eps_rel * sc.epsilon_0))


phi = start_exponent * e00(net0)


def fermi_energy(net):
    """Zero-temperature Fermi energy for six ellipsoidal valleys."""
    dos_mass = (mass_t**2 * mass_l)**(1 / 3)
    return HB2 / (2 * dos_mass) * (3 * np.pi**2 * net / valleys)**(2 / 3)


z0, z1 = fermi_energy(net0), fermi_energy(net1)


def closed_action(barrier, a, energy00):
    """WKB exponent when (V')^2 is proportional to V-E_F+a."""
    root = np.sqrt(barrier * (barrier + a))
    log = np.log((np.sqrt(barrier) + np.sqrt(barrier + a)) / np.sqrt(a))
    return (root - a * log) / energy00


# Test 1: integrate Poisson and the WKB action from the individual charges.
def integrated_exponent(n_donor, n_acceptor):
    def rhs(s, y):
        charge = n_donor - n_acceptor
        kappa = np.sqrt(2 * mass * max(y[0], 0.0) / HB2)
        return [y[1], QEPS * charge, 2 * kappa]

    def reached(s, y):
        return y[0] - phi
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 20), [0.0, 0.0, 0.0], events=reached,
                    rtol=1e-10, atol=1e-12, max_step=0.05)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0]


width0, end0 = integrated_exponent(donors, 0.0)
width1, end1 = integrated_exponent(donors, acceptors)
s0, s1 = phi / e00(net0), phi / e00(net1)
assert abs(end0[2] - s0) < 1e-5
assert abs(end1[2] - s1) < 1e-5
ratio = np.exp(start_exponent * (np.sqrt(donors / (donors - acceptors)) - 1))
assert abs(np.exp(end1[2] - end0[2]) / ratio - 1) < 1e-4
assert abs(ratio - 2.2) < 0.05


# Test 2: nonlinear Poisson equation with Thomas-Fermi electrons.
def screened_action(net, zeta):
    x = np.linspace(0, 12, 1201)
    h = x[1] - x[0]
    top = phi + zeta
    w = np.sqrt(2 * top / (QEPS * net))
    v = top * np.maximum(1 - x / w, 0)**2
    change = 1.0
    for _ in range(60):
        filling = np.maximum(1 - v[1:-1] / zeta, 0)
        residual = ((v[2:] - 2 * v[1:-1] + v[:-2]) / h**2
                    - QEPS * net * (1 - filling**1.5))
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = 1 / h**2
        band[2, :-1] = 1 / h**2
        band[1] = -2 / h**2 - QEPS * net * 1.5 * np.sqrt(filling) / zeta
        step = solve_banded((1, 1), band, -residual)
        v[1:-1] += step
        change = np.max(np.abs(step))
        if change < 1e-9:
            break
    assert change < 1e-8
    fine = np.linspace(0, 12, 120001)
    excess = np.maximum(CubicSpline(x, v)(fine) - zeta, 0)
    kappa = np.sqrt(2 * mass * excess / HB2)
    return 2 * np.sum((kappa[1:] + kappa[:-1]) / 2) * (fine[1] - fine[0])


deg0 = closed_action(phi, 0.6 * z0, e00(net0))
deg1 = closed_action(phi, 0.6 * z1, e00(net1))
# Tolerance covers the finite grid near the classical turning point.
assert abs(screened_action(net0, z0) / deg0 - 1) < 3e-3
assert abs(screened_action(net1, z1) / deg1 - 1) < 3e-3


# Test 3: transmission from the Schrodinger equation, parabolic barrier.
def log_transmission(net, zeta):
    top = phi + zeta
    w = np.sqrt(2 * top / (QEPS * net))
    c = 2 * mass / HB2
    k_metal, k_semi = np.sqrt(c * metal_depth), np.sqrt(c * zeta)

    def rhs(x, y):
        return [y[1], c * (top * (1 - x / w)**2 - zeta) * y[0]]
    sol = solve_ivp(rhs, (0, w), [1 + 0j, -1j * k_metal],
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    psi, slope = sol.y[:, -1]
    incident = (psi + 1j * slope / k_semi) / 2
    return np.log(k_metal / k_semi) - 2 * np.log(abs(incident))


thin = 0.01                   # dilute doping makes a thick, WKB-like barrier
wave_change = (log_transmission(thin * net0, z0)
               - log_transmission(thin * net1, z0))
wkb_change = (closed_action(phi, z0, e00(thin * net1))
              - closed_action(phi, z0, e00(thin * net0)))
# Tolerance covers corrections beyond leading WKB order.
assert abs(wave_change / wkb_change - 1) < 0.02
wave_ratio = np.exp(log_transmission(net0, z0) - log_transmission(net1, z1))
parabola_ratio = np.exp(closed_action(phi, z1, e00(net1))
                        - closed_action(phi, z0, e00(net0)))


# Sizing of neglected effects with a numerical WKB action.
def action(energies, net, zeta, m, image):
    """Energies are measured from the bulk conduction-band edge."""
    top = phi + zeta
    w = np.sqrt(2 * top / (QEPS * net))
    n = 4000
    x = (np.arange(n) + 0.5) * w / n
    v = top * (1 - x / w)**2
    if image:
        v = v - QEPS / (16 * np.pi * x)
    excess = np.maximum(v[None, :] - np.atleast_1d(energies)[:, None], 0)
    return 2 * np.sqrt(2 * m / HB2) * np.sqrt(excess).sum(axis=1) * w / n


assert abs(action(z0, net0, z0, mass, False)[0]
           / closed_action(phi, z0, e00(net0)) - 1) < 1e-3


def resistivity(net, zeta, temp, groups, image=False):
    """Zero-bias contact resistivity in ohm cm^2; zeta kept at its T=0 value.
    groups: (number of valleys, tunnelling mass, in-plane mass)."""
    n = 600
    de = (phi + zeta) / n
    energy = (np.arange(n) + 0.5) * de
    occupation = 1 / (1 + np.exp((energy - zeta) / (KB * temp)))
    total = 0.0
    for count, m_tunnel, m_plane in groups:
        trans = np.exp(-action(energy, net, zeta, m_tunnel, image))
        total += count * m_plane * np.sum(trans * occupation) * de
    unit = sc.e**2 * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * sc.e
    return 1e4 / (unit * total)


single = [(valleys, mass, mass)]
surface100 = [(4, mass_t, np.sqrt(mass_t * mass_l)), (2, mass_l, mass_t)]
rho0, rho1 = (resistivity(n, z, 300, single)
              for n, z in ((net0, z0), (net1, z1)))
hot0, hot1 = (resistivity(n, z, 400, single)
              for n, z in ((net0, z0), (net1, z1)))
val0, val1 = (resistivity(n, z, 300, surface100)
              for n, z in ((net0, z0), (net1, z1)))
img0, img1 = (resistivity(n, z, 300, single, True)
              for n, z in ((net0, z0), (net1, z1)))
im_s0 = action(z0, net0, z0, mass, True)[0]
im_s1 = action(z1, net1, z1, mass, True)[0]
d = 1e-4
slope0 = (closed_action(phi + d, z0 - d, e00(net0))
          - closed_action(phi - d, z0 + d, e00(net0))) / (2 * d)
active = 0.8
part0 = phi / e00(active * donors)
part1 = phi / e00(active * donors - acceptors)
total_doping_ratio = np.exp(phi / e00(donors + acceptors) - s0)
linear_ratio = np.exp(0.5 * start_exponent * acceptors / donors)
shift = 0.05
field0, field1 = end0[1] * 10, end1[1] * 10      # V/nm to MV/cm
lower0 = np.sqrt(QEPS * end0[1] / (4 * np.pi))
lower1 = np.sqrt(QEPS * end1[1] / (4 * np.pi))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Donor density", donors_cm3, "cm^-3")
show("Acceptor density", acceptors_cm3, "cm^-3")
show("Net doping after", net1 * 1e21, "cm^-3")
show("Relative permittivity", eps_rel)
show("Tunnelling mass", mass, "electron masses")
show("E00 before", e00(net0), "eV")
show("E00 after", e00(net1), "eV")
show("Barrier height", phi, "eV")
show("Depletion width before", width0, "nm")
show("Depletion width after", width1, "nm")
show("Interface field before", field0, "MV/cm")
show("Interface field after", field1, "MV/cm")
show("Exponent before", s0)
show("Exponent after", s1)
show("Exponent increase", s1 - s0)
show("RATIO of field-emission exponentials", ratio)
show("Ratio from integrated Poisson and WKB", np.exp(end1[2] - end0[2]))
show("Linear estimate of ratio", linear_ratio)
show("Wrong ratio if dopings are added", total_doping_ratio)
show("Thick-barrier log change, wave equation", wave_change)
show("Thick-barrier log change, WKB", wkb_change)
show("Fermi level above band edge before", z0, "eV", 3)
show("Fermi level above band edge after", z1, "eV", 3)
show("Degenerate screened exponent before", deg0)
show("Degenerate screened exponent after", deg1)
show("Degenerate screened ratio", np.exp(deg1 - deg0), "", 3)
show("Parabola with Fermi energy, WKB ratio", parabola_ratio, "", 3)
show("Parabola with Fermi energy, wave ratio", wave_ratio, "", 3)
show("Thermal energy at 300 K", KB * 300, "eV", 3)
show("E00/kT at 300 K before", e00(net0) / (KB * 300), "", 3)
show("kT times exponent slope at 300 K", slope0 * KB * 300, "", 3)
show("Resistivity before, 300 K", rho0, "ohm cm^2", 2)
show("Resistivity after, 300 K", rho1, "ohm cm^2", 2)
show("Full resistivity ratio, 300 K", rho1 / rho0, "", 3)
show("Full resistivity ratio, 400 K", hot1 / hot0, "", 3)
show("Resistivity ratio, (100) valleys, 300 K", val1 / val0, "", 3)
show("Image lowering of barrier top before", lower0, "eV", 2)
show("Image lowering of barrier top after", lower1, "eV", 2)
show("Exponent with image force before", im_s0, "", 3)
show("Exponent with image force after", im_s1, "", 3)
show("Resistivity ratio with image force, 300 K", img1 / img0, "", 3)
show("Resistivity before with image force", img0, "ohm cm^2", 2)
show("Assumed partial donor activation", active)
show("Exponential ratio at partial activation", np.exp(part1 - part0), "", 3)
show("Assumed barrier shift", shift, "eV")
show("Extra factor if barrier rises by it", np.exp(shift / e00(net1)), "", 3)
show("Mean donor spacing", donors**(-1 / 3), "nm", 3)
show("Donors in a cube of side W before", donors * width0**3, "", 2)
show("Ions in a cube of side W after",
     (donors + acceptors) * width1**3, "", 2)
print("finished without a failed check")
```

Running it gives:

```
Donor density: 2e+20 cm^-3
Acceptor density: 5e+19 cm^-3
Net doping after: 1.5e+20 cm^-3
Relative permittivity: 11.7
Tunnelling mass: 0.3 electron masses
E00 before: 0.1401 eV
E00 after: 0.1214 eV
Barrier height: 0.7007 eV
Depletion width before: 2.129 nm
Depletion width after: 2.458 nm
Interface field before: 6.584 MV/cm
Interface field after: 5.702 MV/cm
Exponent before: 5
Exponent after: 5.774
Exponent increase: 0.7735
RATIO of field-emission exponentials: 2.167
Ratio from integrated Poisson and WKB: 2.167
Linear estimate of ratio: 1.868
Wrong ratio if dopings are added: 0.5899
Thick-barrier log change, wave equation: 6.251
Thick-barrier log change, WKB: 6.25
Fermi level above band edge before: 0.117 eV
Fermi level above band edge after: 0.097 eV
Degenerate screened exponent before: 4.307
Degenerate screened exponent after: 5.07
Degenerate screened ratio: 2.14
Parabola with Fermi energy, WKB ratio: 2.12
Parabola with Fermi energy, wave ratio: 2.05
Thermal energy at 300 K: 0.0259 eV
E00/kT at 300 K before: 5.42
kT times exponent slope at 300 K: 0.3
Resistivity before, 300 K: 2.7e-08 ohm cm^2
Resistivity after, 300 K: 6.2e-08 ohm cm^2
Full resistivity ratio, 300 K: 2.34
Full resistivity ratio, 400 K: 2.21
Resistivity ratio, (100) valleys, 300 K: 2.06
Image lowering of barrier top before: 0.28 eV
Image lowering of barrier top after: 0.26 eV
Exponent with image force before: 3.23
Exponent with image force after: 3.95
Resistivity ratio with image force, 300 K: 2.29
Resistivity before with image force: 1.2e-08 ohm cm^2
Assumed partial donor activation: 0.8
Exponential ratio at partial activation: 3.16
Assumed barrier shift: 0.05 eV
Extra factor if barrier rises by it: 1.51
Mean donor spacing: 1.71 nm
Donors in a cube of side W before: 1.9
Ions in a cube of side W after: 3.7
finished without a failed check
```
